# Franson interference of energy-time entangled photons

**Premises and conventions.** A source emits photon pairs. Photon 1 (carrier angular frequency $\omega_1$) and photon 2 ($\omega_2$) each occupy one spatial and polarisation mode. They enter separate unbalanced Mach–Zehnder interferometers, whose second inputs are in vacuum.

- Fields are an envelope times $e^{-i\omega t}$. The pair envelope $\Psi(t_1,t_2)$ is normalised to one, and $|\Psi|^2$ is the joint density of detection times.
- Mean time $t=(t_1+t_2)/2$, time difference $\tau=t_1-t_2$, so $dt_1dt_2=dt\,d\tau$.
- Beam splitters are lossless and balanced, with matrix $B=\frac1{\sqrt2}\begin{pmatrix}1&1\\1&-1\end{pmatrix}$. The arms have no dispersion.
- The short arm (S) defines zero delay. The long arm (L) adds a delay $T>0$, the imbalance, which is the same in both interferometers unless stated otherwise. It also holds a phase shifter $\vartheta_n$. Its total phase for photon $n$ is $\phi_n=\omega_nT+\vartheta_n$.
- Output ports are $j=\pm1$ for photon 1 and $k=\pm1$ for photon 2.
- Detectors record times without jitter and have no dark counts. Probabilities are per pair. Loss and further pairs enter in Problem 9.

## Problem 1. One photon, one interferometer

A photon with normalised envelope $u(t)$ enters one interferometer. Find the output envelopes and the port probabilities. Specialise to a narrow-band photon detuned by $\Omega$ from the carrier.

**Solution.** The first splitter puts $u/\sqrt2$ into each arm. The long arm turns $u(t)$ into $e^{i\phi}u(t-T)$. The second splitter forms the sum and the difference:

$$u_j(t)=\tfrac12\left[u(t)+j\,e^{i\phi}u(t-T)\right].\tag{1}$$

Each path contributes an amplitude of modulus $1/2$ to each port. Square and integrate:

$$P_j=\tfrac12\left[1+j\,\mathrm{Re}\left(e^{i\phi}\int u^*(t)\,u(t-T)\,dt\right)\right].\tag{2}$$

Hence $P_++P_-=1$, and the fringe visibility is the modulus of the overlap of the envelope with its delayed copy. For $u\propto e^{-i\Omega t}$ over a time much longer than $T$, the overlap tends to $e^{i\Omega T}$:

$$P_j(\Omega)=\tfrac12\left[1+j\cos(\phi+\Omega T)\right].\tag{3}$$

## Problem 2. The pair amplitude of a ring resonator

Two ring resonances $\omega_1,\omega_2$ have the same energy decay rate $\kappa$. A classical continuous pump of constant amplitude and phase $\theta(t)$ has frequency $\omega_p$, with $2\omega_p=\omega_1+\omega_2$. Four-wave mixing converts two pump photons into one pair. In the rotating frame, with mode operators $a_1,a_2$,

$$H=\hbar\chi(t)\,a_1^\dagger a_2^\dagger+\text{h.c.},\qquad \chi(t)=|\chi|\,e^{2i\theta(t)}.$$

Assume $|\chi|\ll\kappa$, Markovian decay, and a pump phase that changes little during $1/\kappa$. Find the pair rate $R$ and the envelope $\Psi$.

**Solution.** To first order in $\chi$, a pair is created during $dt'$ with amplitude $-i\chi(t')\,dt'$. Photon $n$ then leaves at $t_n>t'$ with amplitude $\sqrt\kappa\,e^{-\kappa(t_n-t')/2}$. Add the amplitudes of all creation times:

$$\tilde\Psi=-i\kappa\int_{-\infty}^{\min(t_1,t_2)}\chi(t')\,e^{-\kappa(t_1+t_2-2t')/2}\,dt'.$$

The kernel confines $t'$, $t_1$ and $t_2$ to within a few $1/\kappa$ of each other. By the slow-phase premise, replace $\chi(t')$ by $\chi(t)$. With $t_1+t_2-2\min(t_1,t_2)=|\tau|$,

$$\tilde\Psi=-i\chi(t)\,e^{-\kappa|\tau|/2},\qquad R=\int|\tilde\Psi|^2d\tau=\frac{2|\chi|^2}{\kappa}.$$

Normalise to one pair in an interval $\Theta$ much longer than every other time, and drop end effects and the constant phase:

$$\Psi=A(t)\,\psi(\tau),\qquad A(t)=\frac{e^{2i\theta(t)}}{\sqrt\Theta},\qquad \psi(\tau)=\sqrt{\frac\kappa2}\,e^{-\kappa|\tau|/2}.\tag{4}$$

The mean time is spread over the whole interval, while the two photons leave within about $1/\kappa$ of each other. Equation (4) is the source model from here on.

## Problem 3. Two coherence times

(a) Find $g(T)=\int\psi(\tau)\psi(\tau-T)\,d\tau$.

(b) Let the pump phase diffuse: $\theta(t)-\theta(t-T)$ is Gaussian with zero mean and variance $2|T|/\tau_p$. Find the pump linewidth and $\gamma(T)=\langle\int A^*(t)A(t-T)\,dt\rangle$, where the brackets average over the pump phase.

(c) For constant pump phase, find the spectrum of the pair.

**Solution.** (a) For $0<\tau<T$ the integrand is the constant $(\kappa/2)e^{-\kappa T/2}$. Each of the two outer regions contributes $\tfrac12e^{-\kappa T/2}$. The overlap is even in $T$, so

$$g(T)=\left(1+\frac{|T|}{\tau_c}\right)e^{-|T|/\tau_c},\qquad \tau_c\equiv\frac2\kappa.\tag{5}$$

We call $\tau_c$ the single-photon coherence time.

(b) A zero-mean Gaussian variable $X$ obeys $\langle e^{iX}\rangle=e^{-\langle X^2\rangle/2}$. The pump field $e^{i\theta}$ therefore has the correlation $e^{-|T|/\tau_p}$, and $\tau_p$ is the pump coherence time. By the Wiener–Khinchin theorem its spectrum is a Lorentzian with full width at half maximum $\Delta f_p=1/(\pi\tau_p)$ in ordinary frequency. The pair carries the phase $2\theta$, whose increments have four times the variance:

$$\gamma(T)=e^{-4|T|/\tau_p}=e^{-4\pi\Delta f_p|T|}.\tag{6}$$

(c) Write $\psi(\tau)=(2\pi)^{-1/2}\int\hat\psi(\Omega)\,e^{-i\Omega\tau}d\Omega$. Since $e^{-i\Omega\tau}=e^{-i\Omega t_1}e^{+i\Omega t_2}$, photon 1 has detuning $+\Omega$ when photon 2 has $-\Omega$. The transform of $e^{-\kappa|\tau|/2}$ is $\kappa/(\Omega^2+\kappa^2/4)$, so

$$S(\Omega)=|\hat\psi|^2=\frac{\kappa^3}{4\pi\,(\Omega^2+\kappa^2/4)^2},\qquad \int S(\Omega)\,e^{i\Omega T}d\Omega=g(T).\tag{7}$$

Each frequency is spread over a range of order $\kappa$, while their sum is fixed at $2\omega_p$.

## Problem 4. Singles

Find the probability that photon 1 leaves by port $j$, whatever happens to photon 2.

**Solution.** Sum over $k$ and integrate over $t_2$. The second interferometer preserves the norm and drops out. Equation (2) then holds with the overlap

$$\left\langle\iint\Psi^*(t_1,t_2)\,\Psi(t_1-T,t_2)\,dt_1dt_2\right\rangle.$$

Delaying $t_1$ by $T$ shifts $t$ by $T/2$ and $\tau$ by $T$. By (4) the overlap factorises:

$$P_j=\tfrac12\left[1+j\,\gamma(T/2)\,g(T)\cos\phi_1\right].\tag{8}$$

The same holds for photon 2 with $k$ and $\phi_2$. The singles visibility is $V_1=\gamma(T/2)g(T)\le g(T)$. For $T\gg\tau_c$ it tends to zero whatever the pump coherence: each port receives half of the photons, and the singles show no fringes.

## Problem 5. The coincidence histogram

Find the density $\rho_{jk}(\tau)$ of coincidences at the port pair $(j,k)$, for arbitrary $T$.

**Solution.** Apply (1) to each argument of $\Psi$:

$$\begin{aligned}\Psi_{jk}=\tfrac14\big[&\Psi(t_1,t_2)+j\,e^{i\phi_1}\Psi(t_1-T,t_2)+k\,e^{i\phi_2}\Psi(t_1,t_2-T)\\&+jk\,e^{i(\phi_1+\phi_2)}\Psi(t_1-T,t_2-T)\big].\end{aligned}\tag{9}$$

Abbreviate $\psi_0=\psi(\tau)$ and $\psi_\pm=\psi(\tau\mp T)$. The first letter of a path refers to photon 1. With (4) the four terms are:

| Path | Coefficient | Envelope | Centre in $\tau$ |
|---|---|---|---|
| SS | $1/4$ | $A(t)\,\psi_0$ | $0$ |
| LS | $j\,e^{i\phi_1}/4$ | $A(t-T/2)\,\psi_+$ | $+T$ |
| SL | $k\,e^{i\phi_2}/4$ | $A(t-T/2)\,\psi_-$ | $-T$ |
| LL | $jk\,e^{i(\phi_1+\phi_2)}/4$ | $A(t-T)\,\psi_0$ | $0$ |

Form $\rho_{jk}=\langle\int|\Psi_{jk}|^2dt\rangle$. Each cross term carries $\gamma$ of the relative shift of its two factors $A$. This is $\gamma(T)$ for SS with LL, $\gamma(0)=1$ for LS with SL, and $\gamma(T/2)$ for the other four. Using $j^2=k^2=1$,

$$\begin{aligned}16\rho_{jk}={}&2\psi_0^2\left[1+jk\,\gamma(T)\cos(\phi_1+\phi_2)\right]+\psi_+^2+\psi_-^2\\&+2\gamma(T/2)\,\psi_0(\psi_++\psi_-)\,(j\cos\phi_1+k\cos\phi_2)\\&+2jk\,\psi_+\psi_-\cos(\phi_1-\phi_2).\end{aligned}\tag{10}$$

The first line describes three peaks. The other two lines are overlaps between different peaks. SS and LL have the same shape in $\tau$ for every $T$, so their interference is limited by $\gamma(T)$ and not by $g(T)$.

## Problem 6. The Franson fringe

(a) Find the weight of each peak for $\tau_c\ll T\ll\tau_p$.

(b) Let the imbalances differ: $T_1=T+\delta/2$ and $T_2=T-\delta/2$, with $|\delta|\ll T$ and $\phi_n=\omega_nT_n+\vartheta_n$. Find the central weight.

**Solution.** (a) Since $\psi\ge0$ and $\gamma\le1$, the last two lines of (10) contribute at most $g(T)/2+g(2T)/8$ in modulus to the probability in any range of $\tau$. This bound tends to zero for $T\gg\tau_c$. Each of $\psi_0^2$, $\psi_+^2$, $\psi_-^2$ integrates to one, and $\gamma(T)\to1$ for $T\ll\tau_p$. Therefore

$$\boxed{P^{\rm c}_{jk}=\tfrac18\left[1+jk\cos(\phi_1+\phi_2)\right],\qquad P^{\rm LS}_{jk}=P^{\rm SL}_{jk}=\tfrac1{16}.}\tag{11}$$

Like ports ($jk=1$) show $(1+\cos(\phi_1+\phi_2))/8$ in the central peak, and unlike ports show the complementary fringe. The side peaks do not depend on the phases.

Summed over the four port pairs, the central peak holds $1/2$ of the pairs and each side peak $1/4$, for a total of one. Among central events the mean of $jk$ is $\cos(\phi_1+\phi_2)$. At $\phi_1+\phi_2=0$ the two ports agree in every central event, although each port by itself is random.

The phase sum is

$$\phi_1+\phi_2=2\omega_pT+\vartheta_1+\vartheta_2.\tag{12}$$

It contains the pump frequency and not the separate photon frequencies: the detuning phases $+\Omega T$ and $-\Omega T$ of (3) and (7) cancel on the path LL.

(b) The LL envelope becomes $A(t-T)\,\psi(\tau-\delta)$. Its norm is unchanged, and its overlap with SS is $\gamma(T)g(\delta)$:

$$P^{\rm c}_{jk}=\tfrac18\left[1+jk\,\gamma(T)\,g(\delta)\cos(\phi_1+\phi_2)\right].\tag{13}$$

For small mismatch $g(\delta)=1-\delta^2/(2\tau_c^2)+O(|\delta|^3/\tau_c^3)$. Full contrast thus needs the further condition $|\delta|\ll\tau_c$. Return now to $\delta=0$.

## Problem 7. Finite window and no time resolution

Accept coincidences with $|\tau|<w$. Define the visibility $V$ as the amplitude of the harmonic in $\phi_1+\phi_2$, divided by the mean over both phases.

(a) Express $V$ for an arbitrary pair state.

(b) Evaluate it for the ring.

(c) Find the coincidence probability when all $\tau$ are accepted.

**Solution.** (a) Replace $\phi_1\to\phi_1+x$, $\phi_2\to\phi_2-x$ and average over $x$ from $0$ to $2\pi$. This keeps the phase sum fixed and removes every cross term of (9) except that of SS with LL. Let $\iint_w$ denote the integral over $t_1,t_2$ with $|\tau|<w$, and define

$$p_0=\iint_w|\Psi(t_1,t_2)|^2,\qquad C=\iint_w\Psi^*(t_1,t_2)\,\Psi(t_1-T,t_2-T),$$

$$p_{\rm LS}=\iint_w|\Psi(t_1-T,t_2)|^2,\qquad p_{\rm SL}=\iint_w|\Psi(t_1,t_2-T)|^2.$$

For a mixed state, average these four quantities over the mixture. A common delay leaves the window unchanged, so LL has the same weight $p_0$ as SS. The accepted probability is

$$W_{jk}=\tfrac1{16}\left[2p_0+p_{\rm LS}+p_{\rm SL}+2jk\,\mathrm{Re}\left(Ce^{i(\phi_1+\phi_2)}\right)\right],\tag{14}$$

and

$$V=\frac{2|C|}{2p_0+p_{\rm LS}+p_{\rm SL}}.\tag{15}$$

(b) For the state (4), $C=\gamma(T)p_0$ and $p_{\rm LS}=p_{\rm SL}\equiv p_s$. Integrate $(\kappa/2)e^{-\kappa|\tau|}$ over $(-w,w)$ for $p_0$ and over $(T-w,T+w)$ for $p_s$:

$$p_0=1-e^{-\kappa w},\qquad p_s=\begin{cases}e^{-\kappa T}\sinh\kappa w,&w\le T,\\1-e^{-\kappa w}\cosh\kappa T,&w\ge T.\end{cases}\tag{16}$$

Then

$$V=\gamma(T)\,\frac{p_0}{p_0+p_s}.\tag{17}$$

For $T\gg\tau_c$ three cases follow.

- If $w\gg\tau_c$ and $T-w\gg\tau_c$, the window holds the central peak and excludes the side peaks: $V\to\gamma(T)$.
- If $w=T$, it also holds half of each side peak: $V\to2\gamma(T)/3$.
- If $w-T\gg\tau_c$, it holds all three peaks: $V\to\gamma(T)/2$.

(c) Integrate (10) over all $\tau$, with no phase average:

$$\begin{aligned}P_{jk}={}&\tfrac14+\tfrac{jk}8\left[\gamma(T)\cos(\phi_1+\phi_2)+g(2T)\cos(\phi_1-\phi_2)\right]\\&+\tfrac14\gamma(T/2)\,g(T)\,(j\cos\phi_1+k\cos\phi_2).\end{aligned}\tag{18}$$

Summing over $k$ returns (8). For $\tau_c\ll T\ll\tau_p$,

$$\boxed{P_{jk}=\tfrac14\left[1+\tfrac12\,jk\cos(\phi_1+\phi_2)\right].}\tag{19}$$

The fringe amplitude is still $1/8$. The side peaks raise the mean from $1/8$ to $1/4$, so the visibility falls to $1/2$.

## Problem 8. What the visibility proves

(a) Show that every separable pair state has $V\le1/2$, for any $w$ and $T$.

(b) Find a separable state that reproduces (19).

**Solution.** (a) Take first a product state $\Psi=u(t_1)v(t_2)$. The modulus of the integrand of $C$ is a product of four factors, which can be paired in two ways. Pair them as SS times LL. The Cauchy–Schwarz inequality gives

$$|C|\le p_0.$$

Now pair them as $|u(t_1-T)v(t_2)|$ times $|u(t_1)v(t_2-T)|$, that is, as LS times SL. This step uses the product form. The same inequality gives

$$|C|\le\sqrt{p_{\rm LS}\,p_{\rm SL}}\le\tfrac12(p_{\rm LS}+p_{\rm SL}).$$

A separable state is a mixture of product states. The weights $p_0$, $p_{\rm LS}$, $p_{\rm SL}$ average linearly, and the modulus of the averaged $C$ is at most the average of $|C|$. The bounds $|C|\le p_0$ and $2|C|\le p_{\rm LS}+p_{\rm SL}$ therefore survive mixing. The denominator of (15) is then at least $4|C|$:

$$V\le\tfrac12\qquad\text{for separable states}.\tag{20}$$

A visibility above $1/2$ proves that the pair is entangled. By (17) the ring passes this test when $(2\gamma(T)-1)\,p_0>p_s$. With the side peaks excluded, the condition becomes $T<\tfrac14\tau_p\ln2$.

(b) Mix products of narrow-band photons with detunings $+\Omega$ and $-\Omega$, drawn with the density $S(\Omega)$. For each product the two ports are independent, so by (3)

$$P_{jk}=\tfrac14\int S(\Omega)\left[1+j\cos(\phi_1+\Omega T)\right]\left[1+k\cos(\phi_2-\Omega T)\right]d\Omega.$$

The product of the cosines equals $\tfrac12\cos(\phi_1+\phi_2)+\tfrac12\cos(\phi_1-\phi_2+2\Omega T)$. With (7) the integral is (18) with $\gamma=1$, and for $T\gg\tau_c$ it is (19). The bound (20) is thus attained, and the unresolved fringe does not prove entanglement. The proof needs a window that rejects side-peak events.

## Problem 9. Loss, accidental coincidences and the best imbalance

Pairs are created independently of each other (a Poisson process) at rate $R$. Each photon is detected with probability $\eta$, which includes escape from the ring and does not depend on path, port, time or phase. Take $T\gg\tau_c$, so that the singles are flat.

(a) Find the coincidence rate and the visibility.

(b) At fixed $w<T$, find the imbalance that maximises the visibility.

**Solution.** (a) True coincidences arrive at the rate $\eta^2RW_{jk}$. Each detector counts $\eta R/2$. Photons of different pairs fall into the window of length $2w$ at the rate $(\eta R/2)^2\,2w$. Adding the two, with the phase average of Problem 7,

$$N_{jk}=\frac{\eta^2R}8\left[p_0+p_s+4Rw+jk\,\gamma(T)\,p_0\cos(\phi_1+\phi_2)\right],\tag{21}$$

$$V=\frac{\gamma(T)\,p_0}{p_0+p_s+4Rw}.\tag{22}$$

The efficiency cancels from $V$. The accidental term is independent of the phases and lowers $V$, so an uncorrected visibility above $1/2$ still proves entanglement.

(b) For $w<T$, (16) gives $dp_s/dT=-\kappa p_s$. With (6),

$$\frac{d\ln V}{dT}=-\frac4{\tau_p}+\frac{\kappa\,p_s}{p_0+p_s+4Rw}.$$

The first term is pump dephasing, and the second is the gain from moving the side peaks out of the window. The derivative decreases with $T$, so its zero is a maximum. There $p_s(\kappa\tau_p/4-1)=p_0+4Rw$, that is,

$$T_{\rm opt}=\frac1\kappa\ln\frac{(\kappa\tau_p/4-1)\sinh\kappa w}{p_0+4Rw},\tag{23}$$

provided $\kappa\tau_p>4$ and the result exceeds $w$.

## Problem 10. Pairs from a silicon microring

A model silicon ring is pumped on resonance at the vacuum wavelength $\lambda_p$ = 1550 nm. The pair occupies the resonances of order $\pm m$ counted from the pump, with $m$ = 3. The imbalance is $T$ = 1 ns. The following parameters are assumed, and the results are those of this model.

| Assumed parameter | Value |
|---|---|
| Ring radius $r$ | 20 µm |
| Group index $n_g$ | 4.2 |
| Loaded quality factor $Q=\omega_p/\kappa$ | 50000 |
| Pump linewidth $\Delta f_p$ | 1 MHz |
| Pair rate in the ring $R$ | 5 × 10⁶ s⁻¹ |
| Detection probability $\eta$ | 0.1 |

Take the resonances as equally spaced with a common $\kappa$, and all ring losses as linear and contained in $Q$. The band gap of silicon is 1.12 eV at 300 K (compiled value, Wing 2021).

(a) Find the photon wavelengths and the time scales, and check the premises.

(b) Find the singles rate and the singles visibility.

(c) Find $V$ for $w$ = 150, 500, 1000 and 2000 ps, and the count rates for the first window.

(d) Find the best imbalance for the first window.

(e) Find the fixed mismatch, and the common path fluctuation, that each lower the visibility of the whole central peak by the fraction 0.01.

**Solution.** (a) The resonance spacing is the inverse round-trip time, $f_{\rm FSR}=c/(2\pi rn_g)$ = 568 GHz. The frequencies $\omega_{1,2}=\omega_p\pm2\pi mf_{\rm FSR}$ satisfy $2\omega_p=\omega_1+\omega_2$. Their wavelengths are 1536.5 nm and 1563.8 nm. The largest of the three photon energies is $\hbar\omega_1$ = 0.807 eV, so pump and pair lie below the band gap.

The resonance width is $\kappa/2\pi$ = 3.87 GHz. The coherence times are $\tau_c=2Q/\omega_p$ = 82.3 ps and $\tau_p=1/(\pi\Delta f_p)$ = 318 ns. Thus $T/\tau_c$ = 12.2 and $\tau_p/T$ = 318, which is the ordering required in Problem 6.

The premises of Problem 2 need two small parameters. The coupling is $|\chi|/\kappa=\sqrt{R/2\kappa}$ = 0.0101. The dephasing of the pair during one ring lifetime is $4/(\kappa\tau_p)$ = 5.2 × 10⁻⁴.

(b) Each detector counts $\eta R/2$ = 2.50 × 10⁵ s⁻¹. By (8) the singles visibility is $V_1$ = 6.9 × 10⁻⁵.

(c) Equation (6) gives $\gamma(T)$ = 0.9875. Equations (16) and (22) give:

| $w$ (ps) | $p_0$ | $p_s$ | $4Rw$ | $V$ |
|---|---|---|---|---|
| 150 | 0.974 | 5.3 × 10⁻¹⁰ | 0.003 | 0.984 |
| 500 | 1.000 | 2.6 × 10⁻⁶ | 0.010 | 0.978 |
| 1000 | 1.000 | 0.500 | 0.020 | 0.650 |
| 2000 | 1.000 | 1.000 | 0.040 | 0.484 |

The first three windows give $V>1/2$ and prove entanglement. The last contains all three peaks, and pump dephasing and accidentals push its visibility below $1/2$.

In the first window, by (21), the rate at one port pair swings between 94.8 s⁻¹ and 1.21 × 10⁴ s⁻¹. Each side peak holds $\eta^2R/16$ = 3125 s⁻¹ of true coincidences per port pair, independent of the phases.

(d) Equation (23) gives $T_{\rm opt}$ = 434 ps, which exceeds $w$. There $V$ = 0.991, compared with 0.984 at the original imbalance. The shorter delay raises the singles visibility to 0.032.

(e) Call the allowed fraction $\epsilon$. By (13) the mismatch obeys $g(\delta)=1-\epsilon$. The root is $|\delta|/\tau_c$ = 0.149, so $|\delta|$ = 12.2 ps, or $c|\delta|$ = 3.66 mm of vacuum path.

Now let the common path $cT$ fluctuate slowly, with a Gaussian distribution of standard deviation $\sigma_L\ll c\tau_c$. By (12) the phase sum has the standard deviation $4\pi\sigma_L/\lambda_p$. The Gaussian average of Problem 3 multiplies the fringe by $\exp(-8\pi^2\sigma_L^2/\lambda_p^2)$. Setting this factor equal to $1-\epsilon$ gives

$$\sigma_L=\frac{\lambda_p}{4\pi}\sqrt{-2\ln(1-\epsilon)},$$

or $\sigma_L$ = 17.5 nm. The ring linewidth sets how closely the two imbalances must match, and the pump wavelength sets how steady their mean $T$ must stay. The two lengths differ by a factor of 2.1 × 10⁵.